# Carbon local mode in GaAs: isotope fit and gallium fine structure: a program that tests the result

```python
# Result under test: a light impurity (mass m) with four Ga neighbours has a
# local mode omega^2 = k (1/m + 1/(chi M)) to good accuracy. The fit to two
# impurity isotopes gives the host share h = m/(m + chi M) of the mode and the
# mean shift D = omega h dM/(8 M) per heavy neighbour. With an anisotropy s of
# the neighbour motion this predicts nine lines for Ga-69/Ga-71 neighbours.
# alpha, beta: longitudinal and transverse force constants of a bond (N/m);
# x: fraction of Ga-71; M: mean Ga mass (u); frequencies in cm^-1.
import itertools
from math import comb
import numpy as np
from scipy.linalg import eigh
from scipy.constants import c, pi, atomic_mass

WAVENUMBER = 2 * pi * c * 100.0          # rad/s per cm^-1
LIGHT, HEAVY, ARSENIC, x = 69.0, 71.0, 75.0, 0.4
M = (1 - x) * LIGHT + x * HEAVY
dM = HEAVY - LIGHT
HOST, CARBON = (100.0, 15.0), (120.0, 20.0)
STEPS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
UNIT = STEPS / np.sqrt(3.0)


def force_matrix(n_atoms, bonds):
    K = np.zeros((3 * n_atoms, 3 * n_atoms))
    for i, j, r, (a, b) in bonds:
        block = b * np.eye(3) + (a - b) * np.outer(r, r)
        I, J = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        K[I, I] += block
        K[J, J] += block
        K[I, J] -= block
        K[J, I] -= block
    return K


def supercell(L, impurity_bond):
    """Zincblende cell of L^3 cubes; atom 0 is the impurity site."""
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    anions = [tuple(4 * np.array(t) + f)
              for t in itertools.product(range(L), repeat=3) for f in fcc]
    n = len(anions)
    cation = {tuple((np.array(p) + 1) % (4 * L)): n + i
              for i, p in enumerate(anions)}
    bonds = []
    for i, p in enumerate(anions):
        for d, r in zip(STEPS, UNIT):
            j = cation[tuple((np.array(p) + d) % (4 * L))]
            bonds.append((i, j, r, impurity_bond if i == 0 else HOST))
    neighbours = [b[1] for b in bonds if b[0] == 0]
    masses = np.array([ARSENIC] * n + [M] * n)
    return force_matrix(2 * n, bonds), masses, neighbours


def top_modes(K, masses):
    """Three highest frequencies (ascending, cm^-1) and eigenvectors."""
    root = np.sqrt(np.repeat(masses, 3))
    size = len(root)
    val, vec = eigh(K / np.outer(root, root),
                    subset_by_index=[size - 3, size - 1])
    return np.sqrt(val / atomic_mass) / WAVENUMBER, vec


def fit(w_a, w_b, m_a, m_b):
    """k in N/m and chi from the frequencies of two impurity isotopes."""
    R = (w_a / w_b) ** 2
    y = (1 / m_a - R / m_b) / (R - 1)
    k = (w_a**2 - w_b**2) / (1 / m_a - 1 / m_b) * WAVENUMBER**2 * atomic_mass
    return k, 1 / (y * M), R, y


def shifts(n, s):
    """Downward shifts in units of D for n heavy neighbours."""
    return np.array([[0, 0, 0], [1 + 2*s, 1 - s, 1 - s],
                     [2 + 2*s, 2, 2 - 2*s], [3 + s, 3 + s, 3 - 2*s],
                     [4, 4, 4]][n], float)


# Closed-form shifts against diagonalization of the neighbour tensor
for s_try in (0.2, 0.6, 1.0):
    for n in range(5):
        T = sum(((1 - s_try) * np.eye(3) + 3 * s_try * np.outer(r, r)
                 for r in UNIT[:n]), np.zeros((3, 3)))
        assert np.allclose(np.sort(shifts(n, s_try)), np.linalg.eigvalsh(T))

# Free five-atom cluster with stretching springs: the formula is exact
K5 = force_matrix(5, [(0, j + 1, UNIT[j], (120.0, 0.0)) for j in range(4)])
free = [top_modes(K5, np.array([m, M, M, M, M]))[0].mean() for m in (12., 13.)]
k_free, chi_free, _, _ = fit(free[0], free[1], 12., 13.)
assert abs(k_free - 160.0) < 1e-6 and abs(chi_free - 4 / 3) < 1e-8

# Crystal with the impurity
K, base, near = supercell(2, CARBON)


def solve(m, near_masses=None, other=None):
    masses = (base if other is None else other).copy()
    masses[0] = m
    if near_masses is not None:
        masses[near] = near_masses
    return top_modes(K, masses)


K_host, host_masses, _ = supercell(2, HOST)
band_top = top_modes(K_host, host_masses)[0][-1]
w, vec = {}, {}
for m in (12., 13., 14.):
    freq, vec[m] = solve(m)
    assert np.ptp(freq) < 1e-6 and freq[0] > band_top
    w[m] = freq.mean()
K3, base3, _ = supercell(3, CARBON)
base3[0] = 12.
size_error = top_modes(K3, base3)[0].mean() - w[12.]
assert abs(size_error) < 1e-3

k, chi, R, y = fit(w[12.], w[13.], 12., 13.)
a, b = CARBON
k_limit = 4 / 3 * (a + 2 * b)
chi_limit = 4 / 3 * (a + 2 * b)**2 / (a**2 + 2 * b**2)
tiny = [solve(m)[0].mean() for m in (0.012, 0.013)]
k_tiny, chi_tiny, _, _ = fit(tiny[0], tiny[1], 0.012, 0.013)
assert abs(k_tiny / k_limit - 1) < 1e-3
assert abs(chi_tiny / chi_limit - 1) < 1e-2
assert k < k_limit
chi_shifted = fit(w[12.], w[13.] + 0.1, 12., 13.)[1]

# Convexity in 1/m: carbon-14 extrapolation is a lower bound
w14_fit = np.sqrt(k * (1 / 14. + y) / atomic_mass) / WAVENUMBER
assert 0 < w[14.] - w14_fit < 0.1

# Host share from the fit and from eigenvectors
h = {m: m / (m + chi * M) for m in (12., 13.)}
share = {m: (vec[m]**2).reshape(-1, 3, 3).sum(axis=(1, 2)) / 3
         for m in (12., 13.)}
h_true = {m: 1 - share[m][0] for m in share}
assert h_true[12.] < h[12.] and h[13.] < h_true[13.]
assert abs(h[12.] / h_true[12.] - 1) < 0.03
step = 1e-3
slope = (solve(12 + step)[0].mean()**2 - solve(12 - step)[0].mean()**2) / (2*step)
assert abs(-slope * 12 / w[12.]**2 - share[12.][0]) < 1e-6
near_share = share[12.][near].sum()
n_anion = len(base) // 2
far_ga = share[12.][n_anion:].sum() - near_share
as_share = share[12.][1:n_anion].sum()

# Anisotropy of neighbour motion: bond constants against eigenvectors
s = (a**2 - b**2) / (a**2 + 2 * b**2)
aligned = vec[12.] @ vec[12.][:3].T / np.sqrt(share[12.][0])
s_modes = []
for j, r in zip(near, UNIT):
    E = aligned[3 * j:3 * j + 3]
    W = E.T @ E
    s_modes.append((r @ W @ r / (np.trace(W) / 3) - 1) / 2)
assert np.ptp(s_modes) < 1e-6 and abs(s_modes[0] - s) < 0.02

# Fine structure: all 16 neighbour arrangements, diagonalized directly
D = {m: w[m] * h[m] * dM / (8 * M) for m in h}
P = [comb(4, n) * x**n * (1 - x)**(4 - n) for n in range(5)]
direct, lines, weights = {}, [], []
for pattern in itertools.product((0, 1), repeat=4):
    n = sum(pattern)
    freq = solve(12., LIGHT + dM * np.array(pattern))[0]
    if n in direct:
        assert np.allclose(freq, direct[n], atol=1e-6)
    direct[n] = freq
    lines.extend(freq)
    weights.extend([x**n * (1 - x)**(4 - n) / 3] * 3)
lines, weights = np.array(lines), np.array(weights)
predicted = {n: w[12.] + D[12.] * (4 * x - shifts(n, s)) for n in range(5)}
worst = max(np.abs(predicted[n] - direct[n]).max() for n in range(5))
assert worst < 0.03
centroid = weights @ lines
std_direct = np.sqrt(weights @ (lines - centroid)**2)
std_naive = D[12.] * np.sqrt(4 * x * (1 - x))
std_formula = std_naive * np.sqrt(1 + 2 * s**2)
assert abs(std_formula / std_direct - 1) < 0.05
assert std_direct > 1.4 * std_naive
spread13 = (solve(13., LIGHT)[0] - solve(13., HEAVY)[0]).mean()
assert abs(spread13 / (4 * D[13.]) - 1) < 0.05

# Centroid offset: second order in the mass difference, because the mean of
# 1/M_j exceeds 1/M. The estimate omits the neighbours' own springs, a relative
# correction of order K_jj/(M omega^2), which sets the tolerance of 25 per cent.
offset = centroid - w[12.]
offset_formula = w[12.] * h[12.] / 2 * x * (1 - x) * (dM / M)**2
assert abs(offset / offset_formula - 1) < 0.25
half = dM / 2
offset_half = sum(
    P[n] * solve(12., M - x * half + half * (np.arange(4) < n))[0].mean()
    for n in range(5)) - w[12.]
offset_ratio = offset / offset_half
assert abs(offset_ratio - 4) < 0.2

# Five merged peaks: closed weights against grouping of the direct lines
merged = np.array([P[0] + 2*P[1]/3 + P[2]/3, P[3]/3, P[2]/3, P[1]/3,
                   P[4] + 2*P[3]/3 + P[2]/3])
group = np.rint((direct[0].mean() - lines) / D[12.]).astype(int)
assert np.allclose(np.bincount(group, weights, minlength=5), merged)

# Random masses on the distant Ga sites
rng = np.random.default_rng(4)
sample = []
for _ in range(40):
    other = base.copy()
    other[n_anion:] = np.where(rng.random(n_anion) < x, HEAVY, LIGHT)
    sample.append(solve(12., M, other)[0])
far_std = np.std(np.array(sample))
assert far_std < 0.1 * D[12.]

print(f"Masses Ga light, heavy, mean; As (u): {LIGHT:.0f} {HEAVY:.0f} {M:.1f} {ARSENIC:.0f}")
print(f"Heavy Ga fraction x: {x:.1f}")
print(f"Host bond alpha, beta (N/m): {HOST[0]:.0f} {HOST[1]:.0f}")
print(f"Carbon bond alpha, beta (N/m): {a:.0f} {b:.0f}")
print(f"Atoms in cell: {len(base)}; check cell: {len(base3)}")
print(f"Cell-size change of C-12 mode (cm^-1): {size_error:.1e}")
print(f"Highest host frequency in cell (cm^-1): {band_top:.2f}")
for m in w:
    print(f"Local mode, carbon mass {m:.0f} u (cm^-1): {w[m]:.3f}")
print(f"Isotope shift 12 to 13 (cm^-1): {w[12.] - w[13.]:.3f}")
print(f"Squared frequency ratio R: {R:.6f}")
print(f"y = 1/(chi M) (1/u): {y:.6f}")
print(f"Fitted k (N/m): {k:.2f}; fitted chi: {chi:.3f}")
print(f"Light-impurity limit k (N/m): {k_limit:.2f}; chi: {chi_limit:.3f}")
print(f"Free stretching cluster, fitted chi: {chi_free:.4f}")
print(f"chi if C-13 mode is raised by 0.1 cm^-1: {chi_shifted:.3f}")
print(f"C-14 from fit (cm^-1): {w14_fit:.3f}; direct minus fit: {w[14.]-w14_fit:.4f}")
for m in h:
    print(f"Host share, carbon {m:.0f}: fit {h[m]:.5f}, eigenvector {h_true[m]:.5f}")
print(f"Share of four Ga neighbours, C-12: {near_share:.5f}")
print(f"Share of As atoms: {as_share:.5f}; distant Ga: {far_ga:.2e}")
print(f"Anisotropy s: bond constants {s:.4f}, eigenvectors {s_modes[0]:.4f}")
print(f"Step D (cm^-1): C-12 {D[12.]:.4f}, C-13 {D[13.]:.4f}")
print(f"All-69 minus all-71, C-12 (cm^-1): 4D {4*D[12.]:.4f}, direct {(direct[0]-direct[4]).mean():.4f}")
print(f"All-69 minus all-71, C-13 (cm^-1): 4D {4*D[13.]:.4f}, direct {spread13:.4f}")
print("Binomial P_0..P_4: " + " ".join(f"{p:.4f}" for p in P))
print("Lines: n heavy | shift/D | predicted, direct (cm^-1) | weight")
for n in range(5):
    values = shifts(n, s)
    for v in np.unique(np.round(values, 9)):
        pick = np.abs(values - v) < 1e-6
        print(f"  {n} | {v:.3f} | {predicted[n][pick].mean():.3f} "
              f"{direct[n][pick].mean():.3f} | {P[n]*pick.sum()/3:.4f}")
print(f"Largest line error (cm^-1): {worst:.4f}")
print("Merged peak weights at 0..4 D: " + " ".join(f"{q:.4f}" for q in merged))
print(f"Weighted mean of direct lines (cm^-1): {centroid:.3f}")
print(f"Centroid offset (cm^-1): direct {offset:.5f}, second-order estimate {offset_formula:.5f}")
print(f"Offset ratio, full to half mass difference: {offset_ratio:.3f}")
print(f"Standard deviation (cm^-1): direct {std_direct:.4f}, formula {std_formula:.4f}")
print(f"Standard deviation with s = 0 (cm^-1): {std_naive:.4f}")
print(f"Spread from distant Ga disorder (cm^-1): {far_std:.5f}")
print("checks complete")
```

Printed output:

```
Masses Ga light, heavy, mean; As (u): 69 71 69.8 75
Heavy Ga fraction x: 0.4
Host bond alpha, beta (N/m): 100 15
Carbon bond alpha, beta (N/m): 120 20
Atoms in cell: 64; check cell: 216
Cell-size change of C-12 mode (cm^-1): -2.5e-07
Highest host frequency in cell (cm^-1): 285.26
Local mode, carbon mass 12 u (cm^-1): 571.590
Local mode, carbon mass 13 u (cm^-1): 551.060
Local mode, carbon mass 14 u (cm^-1): 532.855
Isotope shift 12 to 13 (cm^-1): 20.530
Squared frequency ratio R: 1.075901
y = 1/(chi M) (1/u): 0.007533
Fitted k (N/m): 211.85; fitted chi: 1.902
Light-impurity limit k (N/m): 213.33; chi: 2.246
Free stretching cluster, fitted chi: 1.3333
chi if C-13 mode is raised by 0.1 cm^-1: 1.798
C-14 from fit (cm^-1): 532.833; direct minus fit: 0.0224
Host share, carbon 12: fit 0.08290, eigenvector 0.08239
Host share, carbon 13: fit 0.08919, eigenvector 0.08974
Share of four Ga neighbours, C-12: 0.08214
Share of As atoms: 0.00024; distant Ga: 9.27e-07
Anisotropy s: bond constants 0.9211, eigenvectors 0.9220
Step D (cm^-1): C-12 0.1697, C-13 0.1760
All-69 minus all-71, C-12 (cm^-1): 4D 0.6789, direct 0.6688
All-69 minus all-71, C-13 (cm^-1): 4D 0.7041, direct 0.7019
Binomial P_0..P_4: 0.1296 0.3456 0.3456 0.1536 0.0256
Lines: n heavy | shift/D | predicted, direct (cm^-1) | weight
  0 | 0.000 | 571.862 571.862 | 0.1296
  1 | 0.079 | 571.848 571.849 | 0.2304
  1 | 2.842 | 571.379 571.387 | 0.1152
  2 | 0.158 | 571.835 571.836 | 0.1152
  2 | 2.000 | 571.522 571.529 | 0.1152
  2 | 3.842 | 571.210 571.220 | 0.1152
  3 | 1.158 | 571.665 571.670 | 0.0512
  3 | 3.921 | 571.196 571.207 | 0.1024
  4 | 4.000 | 571.183 571.194 | 0.0256
Largest line error (cm^-1): 0.0109
Merged peak weights at 0..4 D: 0.4752 0.0512 0.1152 0.1152 0.2432
Weighted mean of direct lines (cm^-1): 571.595
Centroid offset (cm^-1): direct 0.00500, second-order estimate 0.00467
Offset ratio, full to half mass difference: 3.988
Standard deviation (cm^-1): direct 0.2691, formula 0.2731
Standard deviation with s = 0 (cm^-1): 0.1663
Spread from distant Ga disorder (cm^-1): 0.00000
checks complete
```
